# Why resist charging stops at the second yield crossover, not the first: test program

```python
"""
Charging of an insulating resist film by a scanned electron beam.
Result under test: with landing energy E = E_beam + V (eV, V) and total
electron yield s(E), the surface obeys dE/dD = (s(E) - 1)/C, where D is dose
and C is capacitance per area. The upper crossover E2 (s = 1, falling) attracts;
the lower crossover E1 (s = 1, rising) repels on a negatively charged surface.
On a positive surface, recapture of slow secondaries limits the charging.
Units: eV, V, nm, uC/cm2, uF/cm2 unless a name says otherwise.
"""
import math
import numpy as np
from scipy.constants import e as q_e, epsilon_0
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

# Rough typical values for a thick polymer resist and a wide scan
beam = 1200.0            # beam energy, eV
thickness = 1000.0       # film thickness, nm
eps_r = 3.0              # relative permittivity
peak_yield, peak_energy, range_power = 1.8, 250.0, 1.67
eta = 0.10               # backscattered yield
escape = 3.0             # secondary escape depth, nm
phi = 5.0                # width parameter of secondary spectrum, eV
side_um = 100.0          # side of square scan, um
current_pA = 100.0
resistivity = 1e15       # ohm cm, low-field value
breakdown = 5.0          # MV/cm

d_cm = thickness * 1e-7
eps_cm = eps_r * epsilon_0 / 100            # F/cm
C = eps_cm / d_cm * 1e6                     # uF/cm2
area = (side_um * 1e-4) ** 2                # cm2
J = current_pA * 1e-12 / area * 1e6         # uA/cm2


def peak_depth(n):
    """Range divided by escape depth at the yield maximum."""
    return brentq(lambda z: (1 - 1 / n) * math.expm1(z) - z, 0.5, 5)


def make_secondary(dm, em, n):
    zm = peak_depth(n)
    norm = -math.expm1(-zm) / zm

    def delta(E):
        z = zm * (E / em) ** n
        return dm * (E / em) * (-math.expm1(-z) / z) / norm
    return delta


delta = make_secondary(peak_yield, peak_energy, range_power)
z_peak = peak_depth(range_power)


def depth_ratio(E):
    return z_peak * (E / peak_energy) ** range_power


def total(E):
    return eta + delta(E)


def slope(E):
    z = depth_ratio(E)
    n = range_power
    return delta(E) / E * (1 - n + n * z / math.expm1(z))


def escaping(V):
    """Fraction of secondaries that leave a surface behind a planar barrier V.

    This needs grounded surroundings much closer than the scan is wide.
    Above an isolated patch, more secondaries escape at the same positive V.
    """
    return 1.0 if V <= 0 else (phi / (phi + V)) ** 2


# --- Yield curve: closed form against depth integral, maximum, slope
def raw_yield(E):
    R = escape * depth_ratio(E)
    return E / R * quad(lambda x: math.exp(-x / escape), 0, R)[0]


for E in (40.0, 120.0, 600.0, 1200.0):
    direct = peak_yield * raw_yield(E) / raw_yield(peak_energy)
    assert abs(direct / delta(E) - 1) < 1e-7
    h = 1e-3 * E
    numeric = (total(E + h) - total(E - h)) / (2 * h)
    assert abs(numeric - slope(E)) < 1e-5 * delta(E) / E
top = minimize_scalar(lambda E: -delta(E), bounds=(20, 2000),
                      method="bounded", options={"xatol": 1e-5})
assert abs(top.x - peak_energy) < 0.01
assert abs(-top.fun - peak_yield) < 1e-8

signs = np.sign([total(E) - 1 for E in np.linspace(1, 6000, 12000)])
assert np.count_nonzero(np.diff(signs)) == 2
E1 = brentq(lambda E: total(E) - 1, 1, peak_energy)
E2 = brentq(lambda E: total(E) - 1, peak_energy, 6000)
assert E2 < beam and slope(E1) > 0 > slope(E2)


# --- Random count of charge, packet by packet
rng = np.random.default_rng(7)
step = 0.002                                # dose per packet, uC/cm2
packet = step * 1e-6 * area / q_e           # electrons per packet
volts_per_electron = q_e / (C * 1e-6 * area)


def count_charge(E_beam, V, dose, leak_per_volt=0.0):
    """Surface potential after each packet; stops if the beam is reflected."""
    history = [V]
    for _ in range(int(round(dose / step))):
        E = E_beam + V
        if E <= 0:
            break
        mean_out = packet * (eta + delta(E) * escaping(V))
        emitted = rng.poisson(mean_out)
        leaked = -V * leak_per_volt * packet
        V += volts_per_electron * (emitted + leaked - packet)
        history.append(V)
    return np.array(history)


def dose_to(E):
    return C * quad(lambda x: 1 / (1 - total(x)), E, beam)[0]


first = count_charge(beam, 0.0, 80.0)
V_final = E2 - beam
assert abs(first[-2000:].mean() - V_final) < 0.2
assert first.min() > V_final - 0.5          # no overshoot beyond shot noise
half = 0.5 * (beam + E2)
counted_half = step * np.argmax(beam + first < half)
assert abs(counted_half / dose_to(half) - 1) < 0.01


# --- Growth and decay near the crossovers from integrated trajectories
def flow(yield_fn, E_start, dose):
    sol = solve_ivp(lambda D, y: [(yield_fn(y[0]) - 1) / C], (0, dose),
                    [E_start], method="LSODA", rtol=1e-10, atol=1e-10)
    assert sol.success
    return sol.y[0, -1]


dose_1, dose_2 = C / slope(E1), C / abs(slope(E2))
for sign in (-1, 1):
    grown = (flow(total, E1 + sign * 1e-3, 3 * dose_1) - E1) / (sign * 1e-3)
    decayed = (flow(total, E2 + sign * 0.05, 3 * dose_2) - E2) / (sign * 0.05)
    assert abs(grown / math.exp(3) - 1) < 0.01
    assert abs(decayed / math.exp(-3) - 1) < 0.01
assert abs(flow(total, E1 + 1, 100) - E2) < 0.01

# --- A different yield curve, with backscattering that depends on energy
delta_b = make_secondary(1.4, 250.0, 1.35)


def total_b(E):
    return delta_b(E) + 0.08 + 0.10 * math.exp(-E / 400)


E1_b = brentq(lambda E: total_b(E) - 1, 1, 250)
E2_b = brentq(lambda E: total_b(E) - 1, 250, 8000)
assert abs(flow(total_b, 1.5 * E2_b, 300) - E2_b) < 0.1
assert abs(flow(total_b, E1_b + 1, 300) - E2_b) < 0.1
assert flow(total_b, E1_b - 1, 0.2) < E1_b - 1

# --- Recapture: closed form against integral over energy and angle
for V in (0.5, 2.0, 6.0):
    # energy = V/w maps the energies above V onto 0 < w < 1
    def integrand(theta, w, V=V):
        energy = V / w
        spectrum = 6 * phi**2 * energy / (energy + phi) ** 4
        return spectrum * V / w**2 * 2 * math.sin(theta) * math.cos(theta)
    direct = dblquad(integrand, 0, 1, 0,
                     lambda w: math.acos(math.sqrt(w)))[0]
    assert abs(direct - escaping(V)) < 1e-6
recapture_slope = -2 * delta(E1) / phi
tiny = 1e-5
measured = delta(E1) * (escaping(tiny) - 1) / tiny
assert abs(measured / recapture_slope - 1) < 1e-4
for V in (-0.05, 0.05):                     # uncharged start at beam = E1, planar barrier
    assert eta + delta(E1 + V) * escaping(V) < 1

# --- Second scan over the surface left by the first
critical_beam = E1 - V_final
low_beam, high_beam = critical_beam - 5, critical_beam + 5
low = count_charge(low_beam, V_final, 20)
high = count_charge(high_beam, V_final, 20)
V_stop = brentq(lambda V: V - phi * (
    math.sqrt(delta(high_beam + V) / (1 - eta)) - 1), 0, 20)
assert abs(low[-1] + low_beam) < 1.0        # one packet moves V by < 1 V
assert abs(high[-1000:].mean() - V_stop) < 0.02

# --- Neglected effect: ohmic leakage through the film
leak_per_volt = 1 / (resistivity * d_cm * J * 1e-6)
E_leak = brentq(lambda E: 1 - total(E) - (beam - E) * leak_per_volt, E2, beam)
leaky = count_charge(beam, 0.0, 80.0, leak_per_volt)
assert abs(beam + leaky[-2000:].mean() - E_leak) < 0.2

# --- Neglected effect: buried electrons below a layer of holes
R2 = escape * depth_ratio(E2)
x = np.linspace(0, thickness, 200001)
enclosed = (delta(E2) * (1 - np.exp(-x / escape))
            - (1 - eta) * np.minimum(x / R2, 1))
gauss = np.sum((enclosed[1:] + enclosed[:-1]) / 2 * np.diff(x))


def layer_drive(E):
    """(C dV/dD) times thickness, if deposited charges never move."""
    R = escape * depth_ratio(E)
    return ((total(E) - 1) * thickness + (1 - eta) * R / 2
            - delta(E) * escape)


assert abs(gauss / layer_drive(E2) - 1) < 1e-3
E_layer = brentq(layer_drive, E2, beam)
layer_dose = breakdown * 1e6 * eps_cm * 1e6 / np.abs(enclosed).max()

# --- Neglected effect: vacuum field above a charged disc in a grounded plane
radius = side_um / 2
z = radius / 100
disc = quad(lambda r: z * r / (r * r + z * z) ** 1.5, 0, radius,
            points=[z, 5 * z], limit=200)[0]
assert abs((1 - disc) / z * radius - 1) < 1e-3
vacuum_share = thickness * 1e-3 / (eps_r * radius)

field = abs(V_final) / d_cm / 1e6
assert field < breakdown and abs(low[-1]) / d_cm / 1e6 < breakdown
settle = dose_to(E2 + 10)

print(f"Beam energy: {beam:.0f} eV")
print(f"Film thickness: {thickness:.0f} nm; permittivity: {eps_r:.1f}")
print(f"Peak secondary yield: {peak_yield:.2f} at {peak_energy:.0f} eV")
print(f"Range exponent: {range_power:.2f}; backscattered yield: {eta:.2f}")
print(f"Escape depth: {escape:.1f} nm; spectrum parameter: {phi:.1f} eV")
print(f"Range / escape depth at yield peak: {z_peak:.3f}")
print(f"Scan side: {side_um:.0f} um; beam current: {current_pA:.0f} pA")
print(f"Current density: {J:.3f} uA/cm2")
print(f"Capacitance per area: {C*1000:.3f} nF/cm2")
print(f"First crossover E1: {E1:.1f} eV")
print(f"Second crossover E2: {E2:.1f} eV")
print(f"Total yield at beam energy: {total(beam):.4f}")
print(f"Yield slope at E1: {slope(E1):.5f} per eV")
print(f"Yield slope at E2: {slope(E2):.6f} per eV")
print(f"Initial charging rate: {(total(beam)-1)/C:.1f} V per uC/cm2")
print(f"Final surface potential: {V_final:.1f} V")
print(f"Packet count, final potential: {first[-2000:].mean():.1f} V")
print(f"Final film field: {field:.2f} MV/cm")
print(f"e-fold growth dose at E1: {dose_1:.3f} uC/cm2")
print(f"e-fold decay dose at E2: {dose_2:.2f} uC/cm2")
print(f"Dose to half the final potential: {dose_to(half):.2f} uC/cm2")
print(f"Packet count, dose to half: {counted_half:.2f} uC/cm2")
print(f"Dose to 10 eV above E2: {settle:.2f} uC/cm2")
print(f"Time to 10 eV above E2: {settle/J:.1f} s")
print(f"Second scan, beam energy landing at E1: {critical_beam:.1f} eV")
print(f"Lower second beam: {low_beam:.1f} eV; lands at {E1-5:.1f} eV")
print(f"  total yield at landing: {total(E1-5):.4f}")
print(f"  final potential: {low[-1]:.0f} V (beam reflected)")
print(f"  dose until reflection (packet count): {(len(low)-1)*step:.2f} uC/cm2")
print(f"  film field: {abs(low[-1])/d_cm/1e6:.2f} MV/cm")
print(f"Upper second beam: {high_beam:.1f} eV; lands at {E1+5:.1f} eV")
print(f"  total yield at landing: {total(E1+5):.4f}")
print(f"  final potential: {high[-1000:].mean():+.2f} V (packet count, planar barrier)")
print(f"  final potential: {V_stop:+.2f} V (recapture formula, planar barrier)")
print(f"  dose until V = 0: {step*np.argmax(high >= 0):.2f} uC/cm2")
print(f"Recapture slope at E1, V = 0+, planar barrier: {recapture_slope:.3f} per V")
print(f"Resistivity: {resistivity:.0e} ohm cm")
print(f"Leakage / beam current at E2: {-V_final*leak_per_volt:.5f}")
print(f"Landing-energy shift by leakage, low-field resistivity: {E_leak-E2:+.2f} eV")
print(f"Shift per 1% leakage (linear): {0.01/abs(slope(E2)):.1f} eV")
print(f"Assumed breakdown field: {breakdown:.1f} MV/cm")
print(f"Least thickness without breakdown: {thickness*field/breakdown:.0f} nm")
print(f"Electron range at E2: {R2:.1f} nm")
print(f"Electron range at beam energy: {escape*depth_ratio(beam):.1f} nm")
print(f"Shift if charge layers never relax: {E_layer-E2:+.1f} eV")
print(f"Dose for breakdown between layers, landing at second crossover: {layer_dose:.2f} uC/cm2")
print(f"Vacuum / film field flux, disc estimate: {100*vacuum_share:.2f} %")
print("verified")
```

It prints:

```
Beam energy: 1200 eV
Film thickness: 1000 nm; permittivity: 3.0
Peak secondary yield: 1.80 at 250 eV
Range exponent: 1.67; backscattered yield: 0.10
Escape depth: 3.0 nm; spectrum parameter: 5.0 eV
Range / escape depth at yield peak: 1.614
Scan side: 100 um; beam current: 100 pA
Current density: 1.000 uA/cm2
Capacitance per area: 2.656 nF/cm2
First crossover E1: 67.9 eV
Second crossover E2: 979.8 eV
Total yield at beam energy: 0.8857
Yield slope at E1: 0.01130 per eV
Yield slope at E2: -0.000615 per eV
Initial charging rate: -43.0 V per uC/cm2
Final surface potential: -220.2 V
Packet count, final potential: -220.2 V
Final film field: 2.20 MV/cm
e-fold growth dose at E1: 0.235 uC/cm2
e-fold decay dose at E2: 4.32 uC/cm2
Dose to half the final potential: 3.39 uC/cm2
Packet count, dose to half: 3.39 uC/cm2
Dose to 10 eV above E2: 14.11 uC/cm2
Time to 10 eV above E2: 14.1 s
Second scan, beam energy landing at E1: 288.1 eV
Lower second beam: 283.1 eV; lands at 62.9 eV
  total yield at landing: 0.9426
  final potential: -283 V (beam reflected)
  dose until reflection (packet count): 0.58 uC/cm2
  film field: 2.83 MV/cm
Upper second beam: 293.1 eV; lands at 72.9 eV
  total yield at landing: 1.0556
  final potential: +2.02 V (packet count, planar barrier)
  final potential: +2.02 V (recapture formula, planar barrier)
  dose until V = 0: 1.18 uC/cm2
Recapture slope at E1, V = 0+, planar barrier: -0.360 per V
Resistivity: 1e+15 ohm cm
Leakage / beam current at E2: 0.00220
Landing-energy shift by leakage, low-field resistivity: +3.53 eV
Shift per 1% leakage (linear): 16.2 eV
Assumed breakdown field: 5.0 MV/cm
Least thickness without breakdown: 440 nm
Electron range at E2: 47.4 nm
Electron range at beam energy: 66.5 nm
Shift if charge layers never relax: +33.3 eV
Dose for breakdown between layers, landing at second crossover: 1.94 uC/cm2
Vacuum / film field flux, disc estimate: 0.67 %
verified
```
